# Why inversion symmetry removes the silicon-vacancy centre's linear Stark shift: test program

```python
"""
Result under test: a level whose states all have one inversion parity has no
electric-dipole matrix element inside it, hence no linear Stark shift.
SiV- (silicon midway between two vacancies) obeys this; NV- does not.

Model: dangling orbitals on ideal diamond sites, spin-up shell full.
  SiV-: 6 carbon orbitals, 5 spin-down electrons (one hole).
  NV- : 3 carbon + 1 nitrogen orbital, 2 spin-down electrons (triplet).
Energies in eV, lengths in angstrom, fields F in V/angstrom inside the code.
An electron in the field has the extra energy +F.r (charge -e).
delta: potential offset between the two carbon triangles of SiV-.
All material parameters are rough typical or round model values.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# ---------- inputs ----------
lattice_constant = 3.567
field_MV_cm = 0.1
F = field_MV_cm * 1e8 * 1e-10
t_same, t_cross, t_opposite = 1.2, 0.9, 0.06
t_cc, t_cn, nitrogen_level = 0.78, 0.6, -4.0
permittivity = 5.7
phonon_energy, silicon_mass_u, odd_slope = 0.06, 28.0, 2.0
delta = 0.01
strain_gradient = 1e-4
breakdown_MV_cm = 10.0
band_distance, hole_mass = 1.5, 0.3
temperature, spin_orbit_ground = 4.0, 2e-4
centroid_shift = 0.4

to_GHz = const.e / const.h / 1e9
to_debye = const.e * 1e-10 * const.c / 1e-21
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10

# ---------- lattice symmetry, coordinates in units of a/8 ----------
diamond = {}
for cell in np.ndindex(7, 7, 7):
    for face in [(0, 0, 0), (0, 4, 4), (4, 0, 4), (4, 4, 0)]:
        for shift in (0, 2):
            site = tuple(8 * (cell[k] - 3) + face[k] + shift for k in range(3))
            diamond[site] = "C"


def has_inversion(sites, centre):
    for site, species in sites.items():
        if max(abs(site[k] - centre[k]) for k in range(3)) <= 10:
            image = tuple(2 * centre[k] - site[k] for k in range(3))
            if sites.get(image) != species:
                return False
    return True


siv_lattice = dict(diamond)
del siv_lattice[(0, 0, 0)], siv_lattice[(2, 2, 2)]
siv_lattice[(1, 1, 1)] = "Si"
nv_lattice = dict(diamond)
del nv_lattice[(0, 0, 0)]
nv_lattice[(2, 2, 2)] = "N"
assert has_inversion(siv_lattice, (1, 1, 1))
# An inversion centre must leave the only nitrogen where it is.
assert not has_inversion(nv_lattice, (2, 2, 2))

axes = np.array([[-2, 1, 1], [0, -1, 1], [1, 1, 1]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
carbon_sites = np.array([[2, -2, -2], [-2, 2, -2], [-2, -2, 2]])
assert all(siv_lattice[tuple(s)] == "C" for s in carbon_sites.tolist())
lower = (carbon_sites - 1) @ axes.T * lattice_constant / 8
siv_pos = np.vstack([-lower, lower])
nv_sites = np.vstack([carbon_sites, [[2, 2, 2]]])
nv_pos = nv_sites @ axes.T * lattice_constant / 8
z0 = siv_pos[0, 2]
bond = nv_pos[3, 2]

# ---------- Hamiltonians ----------
one3, off3 = np.eye(3), np.ones((3, 3)) - np.eye(3)


def siv_hopping(cross, opposite):
    same = -t_same * off3
    other = -cross * off3 - opposite * one3
    return np.block([[same, other], [other, same]])


siv_h = siv_hopping(t_cross, t_opposite)
nv_h = np.zeros((4, 4))
nv_h[:3, :3] = -t_cc * off3
nv_h[3, :3] = nv_h[:3, 3] = -t_cn
nv_h[3, 3] = nitrogen_level
inversion = np.kron(np.array([[0, 1], [1, 0]]), one3)
side = np.sign(siv_pos[:, 2])


def many_electron(h, count, repulsion=None):
    """Matrix of a one-electron operator plus density repulsion."""
    size = len(h)
    dets = list(combinations(range(size), count))
    index = {det: i for i, det in enumerate(dets)}
    result = np.zeros((len(dets), len(dets)), dtype=complex)
    for column, det in enumerate(dets):
        for q in det:
            rest = [s for s in det if s != q]
            for p in range(size):
                if p not in rest:
                    swaps = det.index(q) + sum(s < p for s in rest)
                    row = index[tuple(sorted(rest + [p]))]
                    result[row, column] += (-1) ** swaps * h[p, q]
        if repulsion is not None:
            result[column, column] += sum(
                repulsion[i, j] for i, j in combinations(det, 2))
    return result


def energies(h, pos, count, field, repulsion=None):
    total = h + np.diag(pos @ np.asarray(field, float))
    return np.linalg.eigvalsh(many_electron(total, count, repulsion))


def siv_gap(fz, h=siv_h, pos=siv_pos):
    e = energies(h, pos, 5, [0, 0, fz])
    return e[2] - e[0]


def nv_gap(fz):
    e = energies(nv_h, nv_pos, 2, [0, 0, fz])
    return e[1] - e[0]


def slope(gap, step=1e-4):
    return (gap(step) - gap(-step)) / (2 * step)


def largest_dipole_in_level(hamiltonian, dipoles):
    """Largest dipole singular value inside any one energy level."""
    values, vectors = np.linalg.eigh(hamiltonian)
    cuts = np.where(np.diff(values) > 1e-7)[0] + 1
    largest = 0.0
    for group in np.split(np.arange(len(values)), cuts):
        v = vectors[:, group]
        for dipole in dipoles:
            block = v.conj().T @ dipole @ v
            largest = max(largest, np.linalg.norm(block, 2))
    return largest


def repulsion_matrix(pos):
    distance = np.linalg.norm(pos[:, None] - pos[None], axis=2)
    return coulomb / permittivity / (distance + np.eye(len(pos))) * (
        1 - np.eye(len(pos)))


site_dipoles = [np.diag(siv_pos[:, k]) for k in range(3)]

# ---------- parity of levels and surviving transition dipole ----------
orbital_energy, orbital = np.linalg.eigh(siv_h)
eu, eg = orbital[:, 2:4], orbital[:, 4:6]
assert np.allclose(eg.T @ inversion @ eg, np.eye(2))
assert np.allclose(eu.T @ inversion @ eu, -np.eye(2))
transition_dipole = np.linalg.norm(eg.T @ site_dipoles[2] @ eu, 2)
assert abs(transition_dipole - z0) < 1e-10
level_dipole = largest_dipole_in_level(
    many_electron(siv_h, 5), [many_electron(d, 5) for d in site_dipoles])
assert level_dipole < 1e-10

# ---------- interacting electrons, spin-orbit and magnetic terms ----------
siv_v, nv_v = repulsion_matrix(siv_pos), repulsion_matrix(nv_pos)
three_dipoles = [many_electron(d, 3) for d in site_dipoles]
interacting = largest_dipole_in_level(
    many_electron(siv_h, 3, siv_v), three_dipoles)
interacting_broken = largest_dipole_in_level(
    many_electron(siv_h + np.diag(0.1 * side), 3, siv_v), three_dipoles)
assert interacting < 1e-8 and interacting_broken > 1e-3

rng = np.random.default_rng(4)
raw = rng.normal(size=(12, 12)) + 1j * rng.normal(size=(12, 12))
raw = raw + raw.conj().T
spin_inversion = np.kron(inversion, np.eye(2))
even_spin_h = raw + spin_inversion @ raw @ spin_inversion
spin_dipoles = [np.kron(d, np.eye(2)) for d in site_dipoles]
assert largest_dipole_in_level(even_spin_h, spin_dipoles) < 1e-8
assert largest_dipole_in_level(raw, spin_dipoles) > 1e-2

# Density repulsion leaves the two optical gaps unchanged.
e = energies(siv_h, siv_pos, 5, [0, 0, 0], siv_v)
assert abs(e[2] - e[0] - siv_gap(0)) < 1e-10
e = energies(nv_h, nv_pos, 2, [0, 0, 0], nv_v)
assert abs(e[1] - e[0] - nv_gap(0)) < 1e-10

# ---------- SiV response in the field ----------
gap0 = siv_gap(0)
siv_slope = slope(siv_gap)
siv_shift = siv_gap(F) - gap0
assert abs(gap0 - 2 * (t_cross - t_opposite)) < 1e-10
assert abs(siv_slope) < 1e-9
assert abs(siv_gap(F) - np.sqrt(gap0**2 + 4 * F**2 * z0**2)) < 1e-12
assert abs(siv_shift / (2 * F**2 * z0**2 / gap0) - 1) < 1e-5
moved = siv_pos + np.array([0.7, -0.3, 1.1])
assert abs(siv_gap(F, pos=moved) - siv_gap(F)) < 1e-11


def transverse_shift(fx):
    e = energies(siv_h, siv_pos, 5, [fx, 0, 0])
    lines = [e[i] - e[j] - gap0 for i in (2, 3) for j in (0, 1)]
    return max(np.abs(lines))


siv_transverse = transverse_shift(F)
assert abs(transverse_shift(2 * F) / siv_transverse - 4) < 1e-3

# Coincident even and odd levels: even spectrum, yet linear splitting.
coincident = siv_hopping(t_cross, t_cross)
plus = np.linalg.eigvalsh(coincident + F * site_dipoles[2])
minus = np.linalg.eigvalsh(coincident - F * site_dipoles[2])
coincident_splitting = plus[5] - plus[2]
assert np.allclose(plus, minus, atol=1e-12)
assert abs(coincident_splitting - 2 * F * z0) < 1e-11

# ---------- NV response in the field ----------
nv_slope = slope(nv_gap)
nv_shift = nv_gap(F) - nv_gap(0)
half = (-2 * t_cc - nitrogen_level) / 2
nitrogen_weight = (1 - half / np.sqrt(half**2 + 3 * t_cn**2)) / 2
assert abs(nv_slope + nitrogen_weight * (bond - nv_pos[0, 2])) < 1e-6
e = energies(nv_h, nv_pos, 2, [F, 0, 0])
nv_splitting = e[2] - e[1]
carbon_radius = np.hypot(nv_pos[0, 0], nv_pos[0, 1])
e = energies(nv_h, nv_pos, 2, [1e-4, 0, 0])
assert abs((e[2] - e[1]) / 1e-4 / carbon_radius - 1) < 1e-3

# ---------- strain, gradient and potential offset ----------


def deformed_hopping(pos):
    old = np.linalg.norm(siv_pos[:, None] - siv_pos[None], axis=2)
    new = np.linalg.norm(pos[:, None] - pos[None], axis=2)
    return siv_h * ((old + np.eye(6)) / (new + np.eye(6))) ** 2


strain = 1e-3 * np.array([[1, .4, .3], [.4, -1, .2], [.3, .2, .5]])
strained = siv_pos @ (np.eye(3) + strain)
strained_h = deformed_hopping(strained)
levels = np.linalg.eigvalsh(strained_h)
strain_splitting = levels[5] - levels[4]
strained_dipole = largest_dipole_in_level(
    strained_h, [np.diag(strained[:, k]) for k in range(3)])
assert strain_splitting > 1e-5 and strained_dipole < 1e-8

bent = siv_pos.copy()
bent[:, :2] *= 1 + strain_gradient * siv_pos[:, 2:3]
bent_h = deformed_hopping(bent)
gradient_slope = slope(lambda f: siv_gap(f, bent_h, bent))
assert abs(gradient_slope) > 1e-5


def offset_gap(f, offset):
    return siv_gap(f, siv_h + np.diag(offset / 2 * side))


offset_slope = slope(lambda f: offset_gap(f, delta))
assert abs(offset_gap(F, delta)
           - np.sqrt(gap0**2 + (delta + 2 * F * z0) ** 2)) < 1e-12
assert abs(offset_slope
           - 2 * z0 * delta / np.sqrt(gap0**2 + delta**2)) < 1e-7
equal_offset = F * z0
combined = offset_gap(F, equal_offset) - offset_gap(0, equal_offset)
assert abs(combined / siv_shift - 2) < 1e-3

# ---------- odd vibration of silicon ----------
mass = silicon_mass_u * const.atomic_mass
omega = phonon_energy * const.e / const.hbar
zero_point = np.sqrt(const.hbar / (2 * mass * omega)) * 1e10
quanta = 10
lowering = np.diag(np.sqrt(np.arange(1, quanta)), 1)
vibronic = (np.kron(-siv_h, np.eye(quanta))
            + phonon_energy * np.kron(np.eye(6), np.diag(np.arange(quanta)))
            + odd_slope * zero_point
            * np.kron(np.diag(side), lowering + lowering.T))
vibronic_dipole = largest_dipole_in_level(
    vibronic, [np.kron(d, np.eye(quanta)) for d in site_dipoles])
frozen_h = siv_h + np.diag(odd_slope * zero_point * side)
frozen_top = np.linalg.eigh(frozen_h)[1][:, 4:6]
frozen_dipole = np.linalg.norm(
    frozen_top.T @ site_dipoles[2] @ frozen_top, 2)
assert vibronic_dipole < 1e-8 and frozen_dipole > 1e-3
double_well_ratio = 4 * (odd_slope * zero_point) ** 2 / (gap0 * phonon_energy)
# Curvature of the static ground-state energy decides single or double well.
stiffness = mass * omega**2 / const.e * 1e-20


def static_energy(u):
    top = np.linalg.eigvalsh(siv_h + np.diag(odd_slope * u * side))[-1]
    return stiffness * u**2 / 2 - top


du = 1e-3
curvature = (static_energy(du) + static_energy(-du)
             - 2 * static_energy(0)) / du**2
assert abs(curvature / stiffness - (1 - double_well_ratio)) < 1e-4
assert curvature > 0

# ---------- sizes of neglected effects ----------
local_factor = (permittivity + 2) / 3
silicon_move = F / stiffness
silicon_offset = 2 * odd_slope * silicon_move
band_shift = F**2 * bond**2 / band_distance
local_F = F * local_factor
mass_factor = np.sqrt(2 * hole_mass * const.m_e * const.e) / const.hbar * 1e-10
tunnel = 4 * mass_factor * band_distance**1.5 / (3 * local_F)
integral = quad(lambda x: 2 * mass_factor * np.sqrt(
    max(band_distance - local_F * x, 0)), 0, band_distance / local_F)[0]
assert abs(tunnel / integral - 1) < 1e-5
thermal = const.k * temperature / const.e
upper_population = 1 / (1 + np.exp(spin_orbit_ground / thermal))
siv_radius = np.linalg.norm(siv_pos[0])
nv_centroid = abs(nv_slope) * (1 - centroid_shift / bond)
siv_centroid = siv_shift * (1 - centroid_shift / siv_radius) ** 2


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Applied field", field_MV_cm, "MV/cm")
show("Diamond lattice constant, rough input", lattice_constant, "angstrom")
print("SiV hoppings same, cross, opposite:", t_same, t_cross, t_opposite, "eV")
print("NV hoppings C-C, C-N; N level:", t_cc, t_cn, nitrogen_level, "eV")
print("SiV orbital levels:", np.round(orbital_energy, 3), "eV")
show("SiV carbon height z0", z0, "angstrom")
show("SiV optical gap", gap0, "eV")
show("NV optical gap", nv_gap(0), "eV")
show("SiV Eg-Eu axial transition dipole", transition_dipole, "e angstrom")
print("SiV largest dipole within a level below 1e-10 e angstrom:",
      bool(level_dipole < 1e-10))
print("SiV linear axial slope below 1e-9 e angstrom:",
      bool(abs(siv_slope) < 1e-9))
show("SiV axial quadratic shift", siv_shift * 1e6, "microeV")
show("SiV axial quadratic shift, converted", siv_shift * to_GHz, "GHz")
show("SiV largest transverse line shift without spin-orbit coupling", siv_transverse * 1e6, "microeV")
show("NV nitrogen weight w", nitrogen_weight)
show("NV nitrogen height above carbons", bond - nv_pos[0, 2], "angstrom")
show("NV axial line slope", nv_slope, "e angstrom")
show("NV axial line slope, converted", nv_slope * to_debye, "debye")
show("NV axial shift", nv_shift * 1e6, "microeV")
show("NV axial shift, converted", nv_shift * to_GHz, "GHz")
show("NV carbon radius rC", carbon_radius, "angstrom")
show("NV transverse excited splitting", nv_splitting * 1e6, "microeV")
show("Ratio of axial shifts |NV|/SiV", abs(nv_shift) / siv_shift)
show("Splitting if even and odd levels coincide",
     coincident_splitting * 1e6, "microeV")
show("Interacting test, dipole with broken inversion",
     interacting_broken, "e angstrom")
show("Largest entry of uniform strain", np.max(np.abs(strain)))
show("Eg splitting by uniform strain", strain_splitting * 1e6, "microeV")
show("Strain gradient", strain_gradient, "per angstrom")
show("Line slope from strain gradient", gradient_slope, "e angstrom")
show("Linear shift from strain gradient", gradient_slope * F * 1e6, "microeV")
show("Potential offset delta", delta * 1e6, "microeV")
show("Line slope from offset", offset_slope, "e angstrom")
show("Linear shift from offset", offset_slope * F * 1e6, "microeV")
show("Offset with equal linear and quadratic shifts",
     equal_offset * 1e6, "microeV")
show("Odd phonon energy, rough input", phonon_energy, "eV")
show("Odd coupling slope, model input", odd_slope, "eV/angstrom")
show("Silicon zero-point displacement", zero_point, "angstrom")
show("Dipole at frozen zero-point displacement", frozen_dipole, "e angstrom")
show("Double-well ratio (below 1 is single well)", double_well_ratio)
show("Local-field factor, rough", local_factor)
show("NV axial shift with local field", nv_shift * local_factor * 1e6,
     "microeV")
show("SiV axial shift with local field", siv_shift * local_factor**2 * 1e6,
     "microeV")
show("Inward orbital-centre shift, rough input", centroid_shift, "angstrom")
show("NV slope size with shifted centres", nv_centroid, "e angstrom")
show("SiV axial shift with shifted centres", siv_centroid * 1e6, "microeV")
show("Shift by one omitted state at the ground-state band-edge distance", band_shift * 1e6,
     "microeV")
show("Silicon displacement by the direct field force alone", silicon_move, "angstrom")
show("Offset from that displacement", silicon_offset * 1e6, "microeV")
show("Field / rough breakdown field", field_MV_cm / breakdown_MV_cm)
show("Distance from ground-state hole to band edge, rough input", band_distance, "eV")
show("Tunnelling exponent in local field, ground state only", tunnel)
show("Temperature", temperature, "K")
show("Thermal energy", thermal * 1e6, "microeV")
show("Ground spin-orbit splitting, rough input", spin_orbit_ground * 1e6,
     "microeV")
show("Thermal population of upper ground branch", upper_population)
print("done: every assertion held")
```

Output:

```
Applied field: 0.1 MV/cm
Diamond lattice constant, rough input: 3.567 angstrom
SiV hoppings same, cross, opposite: 1.2 0.9 0.06 eV
NV hoppings C-C, C-N; N level: 0.78 0.6 -4.0 eV
SiV orbital levels: [-4.26 -0.54  0.36  0.36  2.04  2.04] eV
SiV carbon height z0: 1.287 angstrom
SiV optical gap: 1.68 eV
NV optical gap: 1.957 eV
SiV Eg-Eu axial transition dipole: 1.287 e angstrom
SiV largest dipole within a level below 1e-10 e angstrom: True
SiV linear axial slope below 1e-9 e angstrom: True
SiV axial quadratic shift: 1.972 microeV
SiV axial quadratic shift, converted: 0.4769 GHz
SiV largest transverse line shift without spin-orbit coupling: 1.042 microeV
NV nitrogen weight w: 0.1194
NV nitrogen height above carbons: 2.059 angstrom
NV axial line slope: -0.2458 e angstrom
NV axial line slope, converted: -1.181 debye
NV axial shift: -246 microeV
NV axial shift, converted: -59.48 GHz
NV carbon radius rC: 1.456 angstrom
NV transverse excited splitting: 1456 microeV
Ratio of axial shifts |NV|/SiV: 124.7
Splitting if even and odd levels coincide: 2574 microeV
Interacting test, dipole with broken inversion: 0.4609 e angstrom
Largest entry of uniform strain: 0.001
Eg splitting by uniform strain: 4848 microeV
Strain gradient: 0.0001 per angstrom
Line slope from strain gradient: -0.0009467 e angstrom
Linear shift from strain gradient: -0.9467 microeV
Potential offset delta: 1e+04 microeV
Line slope from offset: 0.01532 e angstrom
Linear shift from offset: 15.32 microeV
Offset with equal linear and quadratic shifts: 1287 microeV
Odd phonon energy, rough input: 0.06 eV
Odd coupling slope, model input: 2 eV/angstrom
Silicon zero-point displacement: 0.03527 angstrom
Dipole at frozen zero-point displacement: 0.1077 e angstrom
Double-well ratio (below 1 is single well): 0.1975
Local-field factor, rough: 2.567
NV axial shift with local field: -631.3 microeV
SiV axial shift with local field: 12.99 microeV
Inward orbital-centre shift, rough input: 0.4 angstrom
NV slope size with shifted centres: 0.1822 e angstrom
SiV axial shift with shifted centres: 1.244 microeV
Shift by one omitted state at the ground-state band-edge distance: 1.59 microeV
Silicon displacement by the direct field force alone: 4.147e-05 angstrom
Offset from that displacement: 165.9 microeV
Field / rough breakdown field: 0.01
Distance from ground-state hole to band edge, rough input: 1.5 eV
Tunnelling exponent in local field, ground state only: 267.8
Temperature: 4 K
Thermal energy: 344.7 microeV
Ground spin-orbit splitting, rough input: 200 microeV
Thermal population of upper ground branch: 0.3589
done: every assertion held
```
